**Substitution against hydrostatic pressure: elastic and electronic tests**

For random isotropic misfit dopants in an isotropic elastic host, the host takes the fraction 4G/(3K+4G) of the volume change, and the half-width of its local axial strain is πK/(2√3 G) times its mean linear strain. Here K and G are the bulk and shear moduli. The program asserts the first result against a numerical elastic solution of a free sphere, and the second against randomly placed dopants. It also asserts the centre of the strain distribution, the fraction of oppositely strained sites and the spread of the axial deviator left after averaging over a ball that holds 20 dopants on average. For the rough V2O3-like inputs, the host share is 0.372, the width-to-mean ratio is 2.04 and about 32% of sites have axial strain opposite to the mean. Exact diagonalization of a six-site Hubbard ring shows that a uniform hopping matched to the mean double occupancy misses the charge gap by 0.05 eV for altered bonds, and by 0.12 eV when a site level is shifted as well. The ring is a one-band model with one site in six altered, so these energies are not predictions for V2O3.

## Program and output

```python
"""Substitution versus hydrostatic pressure in a V2O3-like solid.

Result under test: random misfit dopants in an isotropic elastic host give
  host share of the volume change = 4G/(3K+4G),
  Cauchy half-width of local axial strain / mean host linear strain
      = pi K / (2 sqrt(3) G), independent of dopant size and concentration.
K, G: bulk and shear modulus; n: dopant density; dV: relaxation volume;
A: strength of the direct displacement u = A r/r^3; expansion is positive.
A small Hubbard ring tests whether a uniform change of hopping can imitate
a local substitution (t: hopping, U: on-site repulsion).
"""
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)

# Rough V2O3-like inputs; the relaxation volume is a round model parameter.
a_hex, c_hex, z_v = 0.50, 1.40, 0.346       # nm, nm, fractional
K, G = 180.0, 80.0                          # GPa
x = 0.01
dV = -0.001                                 # nm^3 per dopant
cell_volume = np.sqrt(3) / 2 * a_hex**2 * c_hex
site_density = 12 / cell_volume
n = x * site_density
gamma = 1 + 4 * G / (3 * K)
A = dV / (4 * np.pi * gamma)
host_share = 4 * G / (3 * K + 4 * G)
host_linear = n * dV * host_share / 3
width = 8 * np.pi**2 * n * abs(A) / (9 * np.sqrt(3))
centre = 8 * np.pi / 9 * n * A * (1 - np.log(2 + np.sqrt(3)) / np.sqrt(3))
width_ratio = np.pi * K / (2 * np.sqrt(3) * G)
opposite = 0.5 - np.arctan(abs(host_linear + centre) / width) / np.pi


# Free elastic sphere with a misfit region, by energy minimization.
def radial_response(inner, outer, elements=2000):
    h = 1 / elements
    r = (np.arange(elements) + 0.5) * h
    ones = np.ones(elements)
    shape = (elements, elements + 1)
    slope = diags([-ones / h, ones / h], [0, 1], shape=shape).tocsc()[:, 1:]
    hoop = diags([0.5 / r, 0.5 / r], [0, 1], shape=shape).tocsc()[:, 1:]
    dilat, shear = slope + 2 * hoop, slope - hoop
    weight = diags(r**2 * h)
    source = ((r > inner) & (r < outer)).astype(float)
    stiffness = (K * dilat.T @ weight @ dilat
                 + 4 * G / 3 * shear.T @ weight @ shear)
    u = spsolve(stiffness.tocsc(), K * dilat.T @ (weight @ source))
    volume_change = 4 * np.pi * u[-1]
    free_change = 4 * np.pi * np.sum(r**2 * h * source)
    host_dilatation = (dilat @ u)[source == 0]
    share = host_dilatation * (4 * np.pi / 3) / volume_change
    return volume_change / free_change, share


shares = []
for inner, outer in ((0.0, 0.2), (0.5, 0.6)):
    relative_volume, share = radial_response(inner, outer)
    assert abs(relative_volume - 1) < 2e-3   # discretization error
    assert np.max(np.abs(share / host_share - 1)) < 1e-2
    shares.append(np.mean(share))


# Ball average of axial deviatoric strain from the displacement on its surface.
def ball_average(source):
    mu, w = np.polynomial.legendre.leggauss(60)
    phi = 2 * np.pi * np.arange(120) / 120
    m, p = np.meshgrid(mu, phi, indexing="ij")
    s = np.sqrt(1 - m**2)
    normal = np.stack([s * np.cos(p), s * np.sin(p), m], axis=-1)
    d = normal - source
    u = d / np.linalg.norm(d, axis=-1)[..., None]**3
    flux = u[..., 2] * m - np.sum(u * normal, axis=-1) / 3
    return np.sum(w[:, None] * flux) * 2 * np.pi / 120 / (4 * np.pi / 3)


direction = np.array([0.48, 0.36, 0.80])
far = 1.8 * direction
central_value = (1 - 3 * direction[2]**2) / 1.8**3
assert abs(ball_average(far) - central_value) < 1e-8
assert abs(ball_average(0.5 * direction)) < 1e-8


# Random dopants at uniform density in a sphere around a host site.
def sampled_strain(samples, count, excluded=0):
    parts = []
    for _ in range(samples // 5000):
        size = (5000, count - excluded)
        r3 = rng.uniform(excluded, count, size) * 3 / (4 * np.pi * n)
        cosine = rng.uniform(-1, 1, size)
        parts.append(np.sum(A * (1 - 3 * cosine**2) / r3, axis=1))
    return np.concatenate(parts)


def half_iqr(values):
    q1, q3 = np.percentile(values, [25, 75])
    return (q3 - q1) / 2


local = sampled_strain(100000, 200)
mc_width, mc_centre = half_iqr(local), np.median(local)
mc_opposite = np.mean((local + host_linear) * host_linear < 0)
mc_ratio = mc_width / abs(host_linear)
# Tolerances cover sampling noise and the finite number of dopants.
assert abs(mc_width / width - 1) < 0.03
assert abs(mc_centre - centre) < 0.03 * width
assert abs(mc_ratio / width_ratio - 1) < 0.03
assert abs(mc_opposite - opposite) < 0.012
within = np.mean(np.abs(local - centre) < 3 * width)
assert abs(within - 2 / np.pi * np.arctan(3)) < 0.012

# Ball averaging removes the dopants inside the ball from the deviator.
inside, total = 20, 400
coarse = np.std(sampled_strain(20000, total, inside)) / abs(host_linear)
coarse_formula = 3 * K / (2 * np.sqrt(5) * G * np.sqrt(inside))
outer_cut = np.sqrt(1 - inside / total)      # finite sampled sphere
assert abs(coarse / (coarse_formula * outer_cut) - 1) < 0.03
n_smooth = (3 * K / (2 * np.sqrt(5) * G * 0.1))**2
r_smooth = (3 * n_smooth / (4 * np.pi * n))**(1 / 3)

# Effect of the discrete V sublattice.
i, j, k = np.meshgrid(np.arange(-14, 15), np.arange(-14, 15),
                      np.arange(-5, 6), indexing="ij")
cells = np.stack([i.ravel(), j.ravel(), k.ravel()], axis=1)
basis = [np.array(shift) + [0, 0, z]
         for shift in ((0, 0, 0), (2/3, 1/3, 1/3), (1/3, 2/3, 2/3))
         for z in (z_v, 0.5 - z_v, -z_v, 0.5 + z_v)]
frac = np.concatenate([cells + b - [0, 0, z_v] for b in basis])
axes = np.array([[a_hex, 0, 0], [-a_hex/2, np.sqrt(3)*a_hex/2, 0],
                 [0, 0, c_hex]])
positions = frac @ axes
distance = np.linalg.norm(positions, axis=1)
keep = (distance > 1e-6) & (distance < 5.0)
positions, distance = positions[keep], distance[keep]
site_strain = A * (1 - 3 * (positions[:, 2] / distance)**2) / distance**3
dopant_count = round(x * len(distance))
lattice = np.concatenate([
    site_strain[rng.integers(len(distance), size=(5000, dopant_count))].sum(1)
    for _ in range(8)])
lattice_width = half_iqr(lattice)
lattice_opposite = np.mean((lattice + host_linear) * host_linear < 0)
assert abs(lattice_width / width - 1) < 0.15  # discreteness, not sampling
nearest = distance.min()
near_strain = 2 * abs(A) / nearest**3

# Mean strain for a force dipole 20 percent stronger along the c axis.
c11, c12 = K + 4 * G / 3, K - 2 * G / 3
stiff = np.full((3, 3), c12) + np.eye(3) * (c11 - c12)
mean_strain = np.linalg.solve(stiff, np.array([1.0, 1.0, 1.2]))
linear_part = mean_strain.mean()
anisotropy = (mean_strain[2] - linear_part) / linear_part
assert abs(anisotropy - (0.2 / (3 * G)) / (3.2 / (9 * K))) < 1e-10


# Exact diagonalization of a small Hubbard cluster.
def spin_sector(h, particles):
    sites = len(h)
    states = [sum(1 << q for q in c)
              for c in combinations(range(sites), particles)]
    index = {s: q for q, s in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for s in states:
        for p in range(sites):
            for q in range(sites):
                if h[p, q] == 0 or not (s >> q) & 1:
                    continue
                rest = s ^ (1 << q)
                if (rest >> p) & 1:
                    continue
                lo, hi = min(p, q), max(p, q)
                mask = ((1 << hi) - 1) & ~((1 << (lo + 1)) - 1)
                sign = (-1)**bin(rest & mask).count("1")
                matrix[index[rest | (1 << p)], index[s]] += sign * h[p, q]
    occ = np.array([[(s >> q) & 1 for q in range(sites)] for s in states])
    return matrix, occ


def ground(h, repulsion, up, down):
    hu, ou = spin_sector(h, up)
    hd, od = spin_sector(h, down)
    full = np.kron(hu, np.eye(len(hd))) + np.kron(np.eye(len(hu)), hd)
    full += np.diag(repulsion * (ou @ od.T).ravel())
    energy, vector = eigh(full, subset_by_index=[0, 0])
    prob = vector[:, 0].reshape(len(hu), len(hd))**2
    return energy[0], np.diag(ou.T @ prob @ od)


def ring(t, bond_factor=1.0, level=0.0):
    h = np.zeros((6, 6))
    for q in range(6):
        factor = bond_factor if q in (0, 5) else 1.0
        h[q, (q + 1) % 6] = h[(q + 1) % 6, q] = -t * factor
    h[0, 0] = level
    return h


def charge_gap(h, repulsion):
    return (ground(h, repulsion, 4, 3)[0] + ground(h, repulsion, 3, 2)[0]
            - 2 * ground(h, repulsion, 3, 3)[0])


t0, U = 0.5, 3.0                            # eV, round model values
dimer = np.array([[0, -t0], [-t0, 0]])
dimer_energy = U / 2 - np.sqrt(U**2 / 4 + 4 * t0**2)
assert abs(ground(dimer, U, 1, 1)[0] - dimer_energy) < 1e-10
free_energy = 2 * np.sum(np.linalg.eigvalsh(ring(t0, 0.8, 0.5))[:3])
assert abs(ground(ring(t0, 0.8, 0.5), 0.0, 3, 3)[0] - free_energy) < 1e-9

uniform_docc = ground(ring(t0), U, 3, 3)[1]
uniform_gap = charge_gap(ring(t0), U)
electronic = []
for label, bond, level in (("bonds", 0.8, 0.0), ("bonds+level", 0.8, 0.5)):
    altered = ring(t0, bond, level)
    docc = ground(altered, U, 3, 3)[1]
    t_match = brentq(lambda t: ground(ring(t), U, 3, 3)[1].mean()
                     - docc.mean(), 0.2, 1.2, xtol=1e-10)
    matched = ground(ring(t_match), U, 3, 3)[1]
    gap, gap_match = charge_gap(altered, U), charge_gap(ring(t_match), U)
    assert abs(matched.mean() - docc.mean()) < 1e-8
    assert np.ptp(matched) < 1e-8
    assert np.ptp(docc[1:]) > 1e-3
    assert abs(gap - gap_match) > 0.01
    electronic.append((label, docc, t_match, gap, gap_match))

# Rough cell volumes and phase-diagram equivalence: used for sign and scale.
v_cr, v_v, v_ti = 0.29, 0.30, 0.31          # nm^3
size_cr, size_ti = (v_cr - v_v) / 12, (v_ti - v_v) / 12
phase_pressure = -0.4                      # GPa for one percent Cr, rough
required_dV = -phase_pressure / (K * n)
assert size_cr * required_dV < 0

print(f"Rough lattice a, c: {a_hex:.2f}, {c_hex:.2f} nm")
print(f"Rough K, G: {K:.0f}, {G:.0f} GPa")
print(f"Dopant fraction x: {x:.3f}")
print(f"V site density: {site_density:.2f} nm^-3")
print(f"Dopant density n: {n:.4f} nm^-3")
print(f"Relaxation volume dV: {dV:.4f} nm^3")
print(f"Strength A: {A:.3e} nm^3")
print(f"Total volume strain: {n*dV*1e6:.1f} x 1e-6")
print(f"Pressure inferred from volume: {-K*n*dV:.4f} GPa")
print(f"Host share, formula: {host_share:.4f}")
print(f"Host share, solver core/shell: {shares[0]:.4f}, {shares[1]:.4f}")
print(f"Pressure matching host strain: {-3*K*host_linear:.4f} GPa")
print(f"Mean host linear strain: {host_linear*1e6:.2f} x 1e-6")
print(f"Axial half-width, formula: {width*1e6:.2f} x 1e-6")
print(f"Axial half-width, sampled: {mc_width*1e6:.2f} x 1e-6")
print(f"Cauchy centre, formula: {centre*1e6:.2f} x 1e-6")
print(f"Cauchy centre, sampled: {mc_centre*1e6:.2f} x 1e-6")
print(f"Width/mean, formula: {width_ratio:.3f}")
print(f"Width/mean, sampled: {mc_ratio:.3f}")
print(f"Opposite-strain sites, formula: {100*opposite:.1f} %")
print(f"Opposite-strain sites, sampled: {100*mc_opposite:.1f} %")
print(f"Ball std/mean at N={inside}, formula: {coarse_formula:.4f}")
print(f"Same, finite sphere, formula: {coarse_formula*outer_cut:.4f}")
print(f"Same, finite sphere, sampled: {coarse:.4f}")
print(f"Dopants in ball for 10% spread: {n_smooth:.0f}")
print(f"Ball radius for 10% spread: {r_smooth:.2f} nm")
print(f"Lattice axial half-width: {lattice_width*1e6:.2f} x 1e-6")
print(f"Lattice opposite sites: {100*lattice_opposite:.1f} %")
print(f"Nearest V distance: {nearest:.3f} nm")
print(f"Nearest-site axial strain size: {100*near_strain:.3f} %")
print(f"20% dipole: axial/linear strain: {anisotropy:.3f}")
print(f"Rough cells Cr, V, Ti oxide: {v_cr}, {v_v:.2f}, {v_ti} nm^3")
print(f"Size estimate dV Cr, Ti: {size_cr:.4f}, {size_ti:.4f} nm^3")
print(f"Rough phase equivalence 1% Cr: {phase_pressure:.1f} GPa")
print(f"dV needed for that pressure: {required_dV:.4f} nm^3")
print(f"Hubbard t, U: {t0:.2f}, {U:.2f} eV")
print("Altered bonds: 0.8 t; altered level: 0.5 eV")
print(f"Uniform double occupancy: {uniform_docc.mean():.5f} per site")
print(f"Uniform charge gap: {uniform_gap:.4f} eV")
for label, docc, t_match, gap, gap_match in electronic:
    print(f"{label}: mean double occupancy {docc.mean():.5f} per site")
    print(f"{label}: altered site {docc[0]:.5f}")
    print(f"{label}: host sites {docc[1:].min():.5f} to {docc[1:].max():.5f}")
    print(f"{label}: matched uniform t {t_match:.5f} eV")
    print(f"{label}: gap {gap:.4f} eV, matched {gap_match:.4f} eV")
    print(f"{label}: gap mismatch {gap-gap_match:.4f} eV")
print("OK")
```

Output:

```
Rough lattice a, c: 0.50, 1.40 nm
Rough K, G: 180, 80 GPa
Dopant fraction x: 0.010
V site density: 39.59 nm^-3
Dopant density n: 0.3959 nm^-3
Relaxation volume dV: -0.0010 nm^3
Strength A: -4.997e-05 nm^3
Total volume strain: -395.9 x 1e-6
Pressure inferred from volume: 0.0713 GPa
Host share, formula: 0.3721
Host share, solver core/shell: 0.3721, 0.3721
Pressure matching host strain: 0.0265 GPa
Mean host linear strain: -49.10 x 1e-6
Axial half-width, formula: 100.20 x 1e-6
Axial half-width, sampled: 99.67 x 1e-6
Cauchy centre, formula: -13.24 x 1e-6
Cauchy centre, sampled: -13.83 x 1e-6
Width/mean, formula: 2.041
Width/mean, sampled: 2.030
Opposite-strain sites, formula: 32.3 %
Opposite-strain sites, sampled: 32.1 %
Ball std/mean at N=20, formula: 0.3375
Same, finite sphere, formula: 0.3290
Same, finite sphere, sampled: 0.3289
Dopants in ball for 10% spread: 228
Ball radius for 10% spread: 5.16 nm
Lattice axial half-width: 95.60 x 1e-6
Lattice opposite sites: 33.0 %
Nearest V distance: 0.269 nm
Nearest-site axial strain size: 0.515 %
20% dipole: axial/linear strain: 0.422
Rough cells Cr, V, Ti oxide: 0.29, 0.30, 0.31 nm^3
Size estimate dV Cr, Ti: -0.0008, 0.0008 nm^3
Rough phase equivalence 1% Cr: -0.4 GPa
dV needed for that pressure: 0.0056 nm^3
Hubbard t, U: 0.50, 3.00 eV
Altered bonds: 0.8 t; altered level: 0.5 eV
Uniform double occupancy: 0.06369 per site
Uniform charge gap: 1.8997 eV
bonds: mean double occupancy 0.05693 per site
bonds: altered site 0.04514
bonds: host sites 0.05479 to 0.06269
bonds: matched uniform t 0.46660 eV
bonds: gap 1.8688 eV, matched 1.9181 eV
bonds: gap mismatch -0.0494 eV
bonds+level: mean double occupancy 0.05815 per site
bonds+level: altered site 0.03279
bonds+level: host sites 0.06230 to 0.06429
bonds+level: matched uniform t 0.47268 eV
bonds+level: gap 1.7895 eV, matched 1.9142 eV
bonds+level: gap mismatch -0.1248 eV
OK
```
